# Hydrogen ladder in n at fixed l: first-order operator plus dilation, part 2

The question is whether the hydrogen radial functions $R_{nl}$ have a ladder in $n$ at fixed $l$: a differential operator that takes $R_{nl}$ to a nonzero multiple of $R_{n+1,l}$.

The nucleus is a clamped point charge and relativity is neglected. The algebra is in atomic units, with $a_0=0.529177$ Å and $E_h=27.21139$ eV. The scalar product is $\langle f|g\rangle=\int_0^\infty fg\,r^2dr$, and $R_{nl}$ is normalised and positive for small $r$. The radial Hamiltonian $h_l$ acts on $u_{nl}=rR_{nl}$ as $\tilde h_l=-\tfrac12\partial^2+l(l+1)/2r^2-1/r$. With $R=e^{-\kappa r}P$, $\kappa=1/n$ and $P=\sum_ma_mr^m$ starting at $r^l$,

$$a_{m+1}\left[(m+1)(m+2)-l(l+1)\right]=2\left[\kappa(m+1)-1\right]a_m. \tag{1}$$

$$R_{nl}=e^{-r/n}\times(\text{polynomial of degree } n-1),\qquad E_n=-\frac1{2n^2}. \tag{2}$$

A first-order ladder in $l$ exists at fixed $n$; it links eigenfunctions of $\tilde h_l$ and $\tilde h_{l+1}$ with the same energy.

Let $n\ge l+1$, $\lambda=n/(n+1)$, $M_{nl}=(n-l)(n+l+1)$ and

$$B_n=r\frac d{dr}-\frac rn+n+1 .$$

(a) No differential operator $\mathcal L$ of finite order with polynomial or rational coefficients, even ones that depend on $n$ and $l$, satisfies $\mathcal LR_{nl}=cR_{n+1,l}$ with $c\neq0$. If a rescaling of the argument is allowed, $[\mathcal LR_{nl}](\mu r)=cR_{n+1,l}(r)$ forces $\mu=\lambda$.

(b) With that rescaling a first-order operator with coefficients of degree one, independent of $l$, is enough:

$$[B_nR_{nl}](\lambda r)=C_{nl}R_{n+1,l}(r),\qquad C_{nl}=\left(\frac{n+1}n\right)^2\sqrt{M_{nl}} .$$

(c) $\|B_nR_{nl}\|^2=\dfrac{n+1}{n}M_{nl}$, and with the unitary dilation $(Uf)(r)=\lambda^{3/2}f(\lambda r)$ one has $UB_nR_{nl}=\|B_nR_{nl}\|\,R_{n+1,l}$.

Statement (a) has been proved; (b) and (c) are proved below.

The example is 2p to 3p:

$$R_{21}=\frac{r\,e^{-r/2}}{2\sqrt6},\qquad R_{31}=N\,r\left(1-\frac r6\right)e^{-r/3},\qquad N=\sqrt{\frac{32}{2187}}=\frac{8}{27\sqrt6}.$$

Direct calculation gave $g\equiv B_2R_{21}=(4-r)R_{21}$ and $g(2r/3)=\tfrac92R_{31}(r)$, with the constant $C=4.5$. The squared norm of $g$ is $6$, and its mean energy is $-\tfrac1{24}$ hartree, which exceeds $E_3$ by $E_h/72$.

### Rescaling and factorisation

Multiply the equation $u''+[2/r-l(l+1)/r^2-1/n^2]u=0$ by $r^2$ and put $r=n\rho$, $\varphi_n(\rho)=u_{nl}(n\rho)$, with $l$ fixed and suppressed. Since $r^2\partial_r^2=\rho^2\partial_\rho^2$,

$$H_n\varphi_n=-l(l+1)\varphi_n,\qquad H_n=-\rho^2\partial^2+\rho^2-2n\rho. \tag{3}$$

Divided by $2\rho^2$, this is the radial equation for a nucleus of charge $n$ at the energy $-\tfrac12$. All $\varphi_n$, the Coulomb Sturmian functions, carry the same factor $e^{-\rho}$, so the obstruction of (a) is absent among them.

Let $\theta=\rho\,\partial$, which obeys $\theta\rho=\rho\theta+\rho$ and $\theta^2-\theta=\rho^2\partial^2$, and define $A_n^\pm=\pm\theta-\rho+n$. Multiplying out term by term,

$$A^-_{n+1}A^+_n=(-\theta-\rho+n+1)(\theta-\rho+n)=-\theta^2+\theta\rho-n\theta-\rho\theta+\rho^2-n\rho+(n+1)(\theta-\rho+n).$$

Here $\theta\rho-\rho\theta=\rho$, the terms linear in $\theta$ add to $+\theta$, and those linear in $\rho$ add to $\rho-n\rho-(n+1)\rho=-2n\rho$. In the other order,

$$A^+_nA^-_{n+1}=-\theta^2-\theta\rho+(n+1)\theta+\rho\theta+\rho^2-(n+1)\rho+n(-\theta-\rho+n+1),$$

where the terms linear in $\rho$ add to $-\rho-(n+1)\rho-n\rho=-2(n+1)\rho$. Therefore

$$A^-_{n+1}A^+_n=H_n+n(n+1),\qquad A^+_nA^-_{n+1}=H_{n+1}+n(n+1). \tag{4}$$

Grouping $A^+_nA^-_{n+1}A^+_n$ in the two possible ways gives $A_n^+H_n=H_{n+1}A_n^+$, and grouping $A^-_nA^+_{n-1}A^-_n$, with (4) taken at $n-1$, gives $A_n^-H_n=H_{n-1}A_n^-$. So $\psi=A_n^+\varphi_n$ solves (3) with $n+1$ in place of $n$. It behaves as $\rho^{l+1}$ at the origin, because $\theta\rho^{l+1}=(l+1)\rho^{l+1}$. Equation (3) has no first-derivative term, so the Wronskian $\psi\varphi_{n+1}'-\psi'\varphi_{n+1}$ is constant; it vanishes as $\rho\to0$, so it is zero and

$$A_n^+\varphi_n=c_n\varphi_{n+1}.$$

If $\varphi_n\simeq a\rho^{l+1}$ with $a>0$, then $\psi\simeq(n+l+1)a\rho^{l+1}$, so $c_n>0$ in the sign convention adopted.

### The constant

The magnitude of $c_n$ can be found with a scalar product in which the $\varphi_n$ are orthogonal. Dividing (3) by $2\rho$ and moving $n$ to the right gives

$$K_0\varphi_n=n\varphi_n,\qquad K_0=\frac12\left(-\rho\,\partial^2+\rho+\frac{l(l+1)}\rho\right).$$

Define $(f,g)=\int_0^\infty fg\,d\rho/\rho$ for functions of the form $\rho^{l+1}e^{-\rho}$ times a polynomial. Then $(f,K_0g)-(K_0f,g)=-\tfrac12[fg'-f'g]_0^\infty=0$, so $K_0$ is symmetric and eigenfunctions with different $n$ are orthogonal. Also $(f,\theta g)=\int fg'd\rho=-(\theta f,g)$, so in this product the adjoint of $A_n^+$ is $-\theta-\rho+n=A^-_{n+1}-1$. Using (4), (3) and $(\psi,\varphi_n)=0$,

$$(\psi,\psi)=\big((A^-_{n+1}-1)\psi,\varphi_n\big)=\left[n(n+1)-l(l+1)\right](\varphi_n,\varphi_n)=M_{nl}\,(\varphi_n,\varphi_n). \tag{5}$$

The last step uses $(n-l)(n+l+1)=n^2+n-l^2-l$. In the same way $\chi=A_n^-\varphi_n$ obeys $K_0\chi=(n-1)\chi$, is orthogonal to $\varphi_n$ and $\psi$, and, the adjoint of $A_n^-$ being $A^+_{n-1}+1$,

$$(\chi,\chi)=\left[n(n-1)-l(l+1)\right](\varphi_n,\varphi_n)=(n-l-1)(n+l)\,(\varphi_n,\varphi_n). \tag{6}$$

For $n=l+1$ this vanishes: the lowering operator annihilates the nodeless state.

It remains to express $(\varphi_n,\varphi_n)$ through the physical normalisation. Adding the definitions gives $A_n^++A_n^-=2n-2\rho$, that is

$$\rho\varphi_n=n\varphi_n-\tfrac12\psi-\tfrac12\chi. \tag{7}$$

The product of (7) with $\varphi_n$ is $(\varphi_n,\rho\varphi_n)=n(\varphi_n,\varphi_n)$. The left side is $\int\varphi_n^2d\rho=\frac1n\int u^2dr=\frac1n$. Hence $(\varphi_n,\varphi_n)=1/n^2$. Since $d\rho/\rho=dr/r$, this quantity is also $\langle1/r\rangle_{nl}$. Equation (5) now reads $c_n^2/(n+1)^2=M_{nl}/n^2$, so

$$c_n=\frac{n+1}n\sqrt{(n-l)(n+l+1)} .$$

For 2p to 3p, $c_2=\tfrac32\sqrt{1\cdot4}=3$. The squared norm of (7) gives a further result: $(\rho\varphi_n,\rho\varphi_n)=\int\rho\varphi_n^2d\rho=\langle r\rangle/n^2$ on the left, and $\frac1{n^2}\{n^2+\tfrac14[2n^2-2l(l+1)]\}$ on the right from (5) and (6), so $\langle r\rangle_{nl}=\tfrac12[3n^2-l(l+1)]$, which is $5$ for 2p and $25/2$ for 3p.

### Proof of (b) and (c)

In terms of $r=n\rho$, $\theta=r\,d/dr$ and $A_n^+=r\,d/dr-r/n+n$. Acting on $u=rR$, with $r(rR)'=r(rR'+R)$, it gives $A^+_n(rR)=r\,B_nR$; the extra $+1$ in $B_n$ comes from the factor $r$. The relation $A_n^+\varphi_n=c_n\varphi_{n+1}$ at the point $\rho$ is then

$$n\rho\,[B_nR_{nl}](n\rho)=c_n\,(n+1)\rho\,R_{n+1,l}\big((n+1)\rho\big).$$

The two sides measure length in different units. Setting $(n+1)\rho=r$, so that $n\rho=\lambda r$, gives (b) with $C_{nl}=c_n(n+1)/n$. For $n=2$, $l=1$ this is $\tfrac94\cdot2=4.5$, as found directly.

For (c), substitute $r=\lambda s$ in the norm integral: $\int(B_nR_{nl})^2r^2dr=\lambda^3C_{nl}^2\int R_{n+1,l}^2s^2ds=\lambda^{3}\lambda^{-4}M_{nl}=M_{nl}(n+1)/n$, which is $6$ for 2p. The same substitution shows that $U$ preserves norms, and $UB_nR_{nl}=\lambda^{3/2}C_{nl}R_{n+1,l}=\sqrt{M_{nl}/\lambda}\,R_{n+1,l}$.

The downward step follows from (6). For $n\ge l+2$ the Wronskian argument gives $\chi=c_n^-\varphi_{n-1}$, with leading term $(n-l-1)a\rho^{l+1}>0$ and $(c^-_n)^2/(n-1)^2=(n-l-1)(n+l)/n^2$. With $A_n^-(rR)=r(-r\,d/dr-r/n+n-1)R$,

$$\left[\left(-r\frac d{dr}-\frac rn+n-1\right)R_{nl}\right]\!\left(\frac{nr}{n-1}\right)=\left(\frac{n-1}n\right)^2\sqrt{(n-l-1)(n+l)}\;R_{n-1,l}(r).$$

### The supersymmetric reading

With the weight $\rho^{-2}$, $\int f\,\theta g\,\rho^{-2}d\rho=-\int g\,(f/\rho)'d\rho=\int g\,(1-\theta)f\,\rho^{-2}d\rho$, the boundary term $fg/\rho$ vanishing at both ends. The adjoint of $A_n^+$ is then exactly $A^-_{n+1}$, and (4) has the form $A^\dagger A$, $AA^\dagger$ of a pair of supersymmetric partners. Compared with the $l$-ladder the roles are exchanged: $n$ labels the operator and $-l(l+1)$ is the eigenvalue. The shared eigenvalues are $M_{nl}$ for $l=0,\dots,n-1$, and $H_{n+1}$ has one additional state, $l=n$, the zero mode of $A^-_{n+1}$.

In this product $\int\varphi_n^2\rho^{-2}d\rho=n\langle r^{-2}\rangle_{nl}$, and the analogue of (5) is $c_n^2(n+1)\langle r^{-2}\rangle_{n+1,l}=M_{nl}\,n\langle r^{-2}\rangle_{nl}$. Inserting $c_n$ shows that $n^3\langle r^{-2}\rangle_{nl}$ is independent of $n$. For the nodeless state $u\propto r^ne^{-r/n}$, $n=l+1$, the ratio of integrals is $(2/n)^2(2n-2)!/(2n)!=2/[n^3(2n-1)]$, so $\langle r^{-2}\rangle_{nl}=1/[n^3(l+\tfrac12)]$ for all $n$.

In the physical product the raising and lowering operators are not adjoint. There $(r\,d/dr)^\dagger=-r\,d/dr-3$, so $B_n^\dagger=(-r\,d/dr-r/n+n)-2$. The bracket is $A^-_{n+1}$ carried over to $R$, and (4) gives $B_n^\dagger B_nR_{nl}=M_{nl}R_{nl}-2B_nR_{nl}$, which is not a multiple of $R_{nl}$.

## What the dilation does

By (b), $B_nR_{nl}(r)=C_{nl}R_{n+1,l}(r/\lambda)$. For a nucleus of charge $Z$ the eigenfunctions are $R_{nl}(Zr)$ up to normalisation, with energy $-Z^2/2n^2$. So $B_nR_{nl}$ is the $(n+1,l)$ state of a fictitious charge $Z=(n+1)/n$, whose energy is $-1/2n^2=E_n$. The differential operator adds a node at fixed binding energy by raising the charge; the dilation restores the charge to one and thereby moves the energy to $E_{n+1}$.

Without the dilation, the mean energy in the true Hamiltonian follows from scaling. In $R_{n+1,l}$ the potential energy is $-1/(n+1)^2$ and the kinetic energy is $E_{n+1}+1/(n+1)^2=1/[2(n+1)^2]$. Compression by $\lambda$ divides the first by $\lambda$ and the second by $\lambda^2$:

$$\langle h_l\rangle=\frac1{2n^2}-\frac1{n(n+1)},\qquad \langle h_l\rangle-E_{n+1}=\frac12\left(\frac1n-\frac1{n+1}\right)^2=\frac1{2n^2(n+1)^2}.$$

For $n=2$ these are $-1/24$ and $1/72$. The overlap with the starting state comes from (7) and (5): $\langle R_{nl}|B_nR_{nl}\rangle=n\int\varphi_n\psi\,d\rho=n(\rho\varphi_n,\psi)=-\tfrac n2\,M_{nl}/n^2=-M_{nl}/2n$. Dividing its square by (c), the probability of finding the undilated state back in level $n$ is $M_{nl}/[4n(n+1)]$.

At large $n$, $\lambda\to1$ and the energy excess is, to leading order, only the fraction $1/2n$ of the level spacing $1/n^3$. The dilation is nevertheless not negligible: for fixed $l$, $M_{nl}\to n^2$ and the probability of remaining in level $n$ tends to $1/4$. As an order-of-magnitude picture, at $r\sim n^2$ the dilation shifts the function by $r/n\sim n$, and the local wavelength there, set by momenta of order $1/n$, is also of order $n$. For the nodeless states $l=n-1$, $M_{nl}=2n$ and this probability, $1/[2(n+1)]$, does tend to zero.

The order of operations matters. With $(D f)(r)=f(\lambda r)$, $D$ commutes with $r\,d/dr$ but $D\,r=\lambda r\,D$, so

$$DB_n=\left(r\frac d{dr}-\frac r{n+1}+n+1\right)D .$$

Applying the unchanged $B_2$ after the dilation, to $re^{-r/3}$, yields the factor $(1-r/3)-r/2+3=4-5r/6$, whose node is at $24/5$ instead of $6$.

The dilation is a differential operator of infinite order. Functions of the form (2) are entire, so Taylor's series about $r$ converges at $\lambda r$:

$$f(\lambda r)=\sum_{k=0}^\infty\frac{[(\lambda-1)r]^k}{k!}f^{(k)}(r).$$

On powers, $r^m\to\lambda^mr^m$, so also $D=\exp(\ln\lambda\;r\,d/dr)$. Every truncation of the series has polynomial coefficients and finite order and falls under (a). For $g=(4-r)R_{21}$ at $r_0=4.0$ Å, with $\lambda r_0=2.6667$ Å, the derivatives follow from the rule $P\to P'-P/2$ on the polynomial part, lengths are divided by $a_0$ and the result by $a_0^{3/2}$. The target is $4.5\times R_{31}(r_0)=4.5\times(-0.049672)=-0.22352$ Å$^{-3/2}$. The partial sums through order $0,1,2,5,10$ are $-0.32574$, $-0.39692$, $-0.30496$, $-0.22197$, $-0.22352$ Å$^{-3/2}$. The first-order sum is farther from the target than the zeroth. The reason is that $g'\propto(4-4r+r^2/2)e^{-r/2}$ vanishes at $(4+2\sqrt2)a_0\approx3.61$ Å, a minimum of $g$ lying between $\lambda r_0$ and $r_0$; the tangent at $r_0$, followed inward, continues downward where $g$ has turned upward.

The ladder needs no closed form for the state on which it acts. Discretise $\tilde h_1$ with the three-point second difference on a uniform grid of step $0.00529$ Å out to $37.04$ Å, and take the two lowest eigenvectors, which have energies $-3.4014$ and $-1.5117$ eV. Apply $r\,d/dr-r/2+2$ to the first with central differences and evaluate the result at $2r/3$ by a cubic spline. Its projection on the second eigenvector, times $3/2$, is $4.5000$, and it departs from $3u_{31}$ of the same grid by at most $5\times10^{-5}$ Å$^{-1/2}$, about $10^{-4}$ of the value $3\times4.0\times0.0497\approx0.60$ Å$^{-1/2}$ that $|3u_{31}|$ has at $r_0$.

The next rung involves a state with a node. Up to normalisation $R_{31}=r\,s\,e^{-r/3}$ with $s=1-r/6$, and $rR_{31}'=r\,\eta\,e^{-r/3}$ with $\eta=s+rs'-rs/3=1-\tfrac23r+\tfrac1{18}r^2$. Then $B_3$ produces $\eta+(4-r/3)s=5-\tfrac53r+\tfrac19r^2$, with nodes at $\tfrac12(15\mp3\sqrt5)a_0=2.1939$ and $5.7437$ Å. Replacing $r$ by $3r/4$ gives $5(1-r/4+r^2/80)$, which is the 4p polynomial from (1): $4a_2=-a_1$ and $10a_3=-a_2/2$. Its nodes, $\tfrac43$ times the former, are at $2.9252$ and $7.6583$ Å. The constants are $C_{31}=\tfrac{16}9\sqrt{10}=5.6218$ and $\|B_3R_{31}\|^2=\tfrac43\cdot10=13.333$.

## In what sense the dilation is needed

Statement (a) excludes rational coefficients, not all coefficients. If the factor $e^{r/[n(n+1)]}$ is admitted, the exponent is repaired by hand and a first-order operator exists for each single state. Write $R_{nl}\propto r^ls\,e^{-r/n}$ with $s(0)=1$; then $rR_{nl}'\propto r^l\eta\,e^{-r/n}$ with $\eta=ls+rs'-rs/n$. At a root $z$ of $s$, real or complex, $z\ne0$ and $\eta(z)=zs'(z)$. If $s'(z)$ vanished too, $R$ and $R'$ would both be zero at an ordinary point of a second-order linear equation and $R$ would vanish identically. So $s$ and $\eta$ have no common root, and Bézout's identity supplies polynomials $a,b$ with $a\eta+bs=s_{n+1,l}$. Then $e^{r/[n(n+1)]}(a\,rR_{nl}'+bR_{nl})\propto R_{n+1,l}$.

For 3p to 4p, evaluate $a\eta+bs=1-r/4+r^2/80$ at the root $r=6$ of $s$: $\eta(6)=1-4+2=-1$ and the right side is $1-\tfrac32+\tfrac9{20}=-\tfrac1{20}$, so the constant $a=\tfrac1{20}$ serves. The remainder $\tfrac{19}{20}-\tfrac{13}{60}r+\tfrac7{720}r^2$ divides by $1-r/6$ to give $b=\tfrac{19}{20}-\tfrac7{120}r$. This operator is fitted to one state. For 3s, (1) gives $s=1-\tfrac23r+\dots$ and $\eta=rs'-rs/3=-r+\dots$, so the image begins $\tfrac{19}{20}+\left(-\tfrac6{120}-\tfrac7{120}-\tfrac{76}{120}\right)r$, with ratio of coefficients $-89/114$, whereas (1) gives $-3/4$ for 4s. The construction requires the target polynomial as input, while $B_n$ followed by the dilation serves every $l$ at given $n$, and its constant follows from (4) together with the normalisation of the states.

For a hydrogenic ion $r$ is replaced by $Zr$ throughout, and for a nucleus of finite mass $a_0$ and $E_h$ are rescaled by the reduced mass; $\lambda$, $C_{nl}$ and the norm in (c) are unchanged, being pure numbers. The construction rests on $r^2V$ being a multiple of $\rho$ plus a constant, so that a change of $n$ in (3) is a change in a coefficient that the commutator $\theta\rho-\rho\theta=\rho$ can shift. This holds for $-Z/r$, and also if a term $\beta/r^2$ is added: it only replaces $l(l+1)$ by $l(l+1)+2\beta$, and (4) is valid for non-integer $n$ as well. For a screened potential or an extended nucleus, rescaling lengths also changes the range of the potential, so a dilation does not simply restore the original strength, and the derivation given here does not carry over. The ladder is also confined to the bound spectrum: repeated steps accumulate at $E=0$ and never reach the continuum.
